# Easy-Cone Anisotropy from Fluctuating Interface Anisotropy and Exchange

## A film that should stand upright

A ferromagnetic film 1.3 nm thick has a net anisotropy of $+0.064\ \mathrm{mJ/m^2}$ in favour of its normal. With a smooth interface, the normal state is stable: its curvature, meaning the smallest coefficient of the mean squared tilt angle in the energy, is $+0.021\ \mathrm{mJ/m^2}$. Now let the interface anisotropy vary from place to place, with the mean unchanged. The curvature becomes $-0.044\ \mathrm{mJ/m^2}$, and the magnetization settles about $28^\circ$ from the normal. Why does a perturbation of zero average tilt the average magnetization?

## Model and conventions

The film occupies $0<z<t$ and is unbounded in the plane. Its unit magnetization $\mathbf m$ has polar angle $\theta$ from the normal. The exchange energy density is $A|\nabla\mathbf m|^2$. The interface at $z=0$ carries

$$k(\mathbf r)=\bar k+\kappa(\mathbf r),\qquad \langle\kappa\rangle=0,$$

where $\langle\cdot\rangle$ is a lateral average and positive $k$ favours the normal. The demagnetizing energy is first taken in its local thin-film form, $K_d\cos^2\theta$ with $K_d=\mu_0M_s^2/2$. Up to a constant this is $-K_d\sin^2\theta$. Interface chiral exchange is left out.

An azimuthal variation adds $A\sin^2\theta|\nabla\varphi|^2\ge0$ and gains nothing in this model, so $\varphi$ is uniform. The energy per area is

$$E=\left\langle\int_0^tA|\nabla\theta|^2dz+k\sin^2\theta(z{=}0)-K_d\int_0^t\sin^2\theta\,dz\right\rangle .$$

Replace $\theta$ by $\theta+\delta(\mathbf r,z)$, where $\theta$ is now the mean angle and $\delta$ has zero volume mean. The mean vector then has components $(\sin\theta,\cos\theta)(1-\overline{\delta^2}/2)$ up to third order in $\delta$. Thus $\theta$ is also the direction of the mean magnetization to second order.

Use

$$\sin^2(\theta+\delta)=\sin^2\theta+\delta\sin2\theta+\delta^2\cos2\theta+\dots$$

The response $\delta$ is of first order in anisotropy divided by exchange. Hence $A|\nabla\delta|^2$ and $k\delta$ are of second order in the anisotropies, while $k\delta^2$ is of third order. The linear volume term vanishes because $\delta$ has zero mean. To second order,

$$E=\kappa_0\sin^2\theta+\left\langle\int_0^tA|\nabla\delta|^2dz+k\,\delta(0)\sin2\theta\right\rangle,\qquad \kappa_0=\bar k-K_dt .$$

## Eliminating the lateral ripple

Write $\kappa=\sum_{\mathbf q}\kappa_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$, and likewise for $\delta$. For $q\ne0$, stationarity inside the film gives $\delta_{\mathbf q}''=q^2\delta_{\mathbf q}$. The far surface is free, so $\delta'_{\mathbf q}(t)=0$ and

$$\delta_{\mathbf q}(z)=\delta_{\mathbf q}(0)\frac{\cosh q(t-z)}{\cosh qt}.$$

Integrating the exchange energy by parts leaves the boundary term at $z=0$:

$$A\int_0^t(|\delta_{\mathbf q}'|^2+q^2|\delta_{\mathbf q}|^2)dz=-A\,\delta_{\mathbf q}^*(0)\delta_{\mathbf q}'(0)=S_q|\delta_{\mathbf q}(0)|^2,$$

with $S_q=Aq\tanh qt$. Adding the drive and completing the square,

$$S_q|\delta_{\mathbf q}(0)|^2+\sin2\theta\,\mathrm{Re}[\kappa_{\mathbf q}^*\delta_{\mathbf q}(0)]
=S_q\left|\delta_{\mathbf q}(0)+\frac{\kappa_{\mathbf q}\sin2\theta}{2S_q}\right|^2-\frac{|\kappa_{\mathbf q}|^2\sin^22\theta}{4S_q}.$$

The square vanishes at the minimum. Since $\sin^22\theta=4\sin^2\theta\cos^2\theta$, the energy gained is $-C_{\rm lat}\sin^2\theta\cos^2\theta$, with

$$C_{\rm lat}=\sum_{\mathbf q\ne0}\frac{|\kappa_{\mathbf q}|^2}{Aq\tanh qt}.$$

This answers the opening question. Where $k$ is high the magnetization leans toward the normal, and where $k$ is low it leans away. On average this lowers the anisotropy energy by twice what the ripple costs in exchange. The net gain is therefore quadratic in $\kappa$ and survives averaging. The torque $k\sin2\theta$ vanishes at the normal and in the plane, so the gain is largest at $45^\circ$. Stiffer exchange suppresses the ripple and reduces the gain.

For $qt\ll1$ the ripple is uniform through the film and $C_{\rm lat}\to\sum|\kappa_{\mathbf q}|^2/(Atq^2)$. For $qt\gg1$ it is confined near the interface and $C_{\rm lat}\to\sum|\kappa_{\mathbf q}|^2/(Aq)$, independent of thickness.

## The mean anisotropy also contributes

The mean torque $\tau=\bar k\sin2\theta$ acts at one surface, while the balancing torque is spread through the volume. The magnetization therefore twists along $z$. Minimize $A\int\delta'^2dz+\tau\delta(0)$ subject to $\int\delta\,dz=0$. With a Lagrange multiplier, $\delta''$ is constant. The boundary conditions are $2A\delta'(0)=\tau$ and $\delta'(t)=0$, so

$$\delta'=\frac{\tau}{2A}\left(1-\frac zt\right),\qquad
\delta=\frac{\tau}{2A}\left(z-\frac{z^2}{2t}-\frac t3\right),$$

where $-t/3$ makes the mean zero. The exchange part is $(\tau^2/4A)(t/3)=\tau^2t/(12A)$, and the surface part is $\tau\delta(0)=-\tau^2t/(6A)$. Their sum is

$$-\frac{\tau^2t}{12A}=-C_{\rm tw}\sin^2\theta\cos^2\theta,\qquad C_{\rm tw}=\frac{\bar k^2t}{3A}.$$

The same $t/3$ appears in the expansion $1/(q\tanh qt)=1/(q^2t)+t/3+\dots$. The first term is absent for the mean, because a uniform rotation is not a ripple.

## Effective anisotropy and the cone

With $C=C_{\rm lat}+C_{\rm tw}$,

$$e(\theta)=\kappa_0\sin^2\theta-C\sin^2\theta\cos^2\theta=(\kappa_0-C)\sin^2\theta+C\sin^4\theta .$$

The second-order constant per volume is $K_2=C/t>0$, and the first-order coefficient is lowered by the same $C$. Writing the second term as $-(C/4)\sin^22\theta$ gives

$$e'=\sin2\theta\,(\kappa_0-C\cos2\theta),\qquad e''=2\kappa_0\cos2\theta-2C\cos4\theta .$$

Besides the normal and the plane, there is a stationary angle

$$\cos2\theta_c=\frac{\kappa_0}{C},\qquad |\kappa_0|<C .$$

There $\cos4\theta_c=2\kappa_0^2/C^2-1$, so $e''=2C(1-\kappa_0^2/C^2)>0$: the cone is a minimum. In the same range $e''(0)=2(\kappa_0-C)$ and $e''(\pi/2)=-2(\kappa_0+C)$ are negative. For $\kappa_0>C$ the normal is stable, and for $\kappa_0<-C$ the plane is.

To find the depth, use $\sin^2\theta_c=(C-\kappa_0)/(2C)$:

$$e(\theta_c)=-\frac{(C-\kappa_0)^2}{2C}+\frac{(C-\kappa_0)^2}{4C}=-\frac{(C-\kappa_0)^2}{4C}.$$

This is measured from the normal state, where $e=0$. The energy does not depend on azimuth, so the magnetization can rotate around the cone freely in this model.

## Numbers for a thin film

Take $t=1.3$ nm, $A=15$ pJ/m, $M_s=1.2$ MA/m and $\bar k=1.24\ \mathrm{mJ/m^2}$. The pattern is $\kappa=\sigma(\cos qx+\cos qy)$ with $\sigma=0.30\ \mathrm{mJ/m^2}$ and period 25 nm, so $q=0.2513\ \mathrm{nm^{-1}}$. Four Fourier components of size $\sigma/2$ give $\sum|\kappa_{\mathbf q}|^2=\sigma^2$; thus $\sigma$ is the rms fluctuation.

In units of $\mathrm{mJ/m^2}$,

$$\kappa_0=1.240-1.1762=0.0638,$$
$$C_{\rm lat}=\frac{0.30^2}{1.1897}=0.0756,\qquad C_{\rm tw}=\frac{1.24^2\times1.3}{3\times15}=0.0444,$$

where $1.1897$ is $S_q$. The twist alone gives $C_{\rm tw}<\kappa_0$ and leaves the film upright. The total, $C=0.1201$, exceeds $\kappa_0$. Hence $\cos2\theta_c=0.531$, $\theta_c=29^\circ$ and $K_2=92\ \mathrm{kJ/m^3}$, of which 58 come from the lateral fluctuations.

With $\bar k$, $\sigma$, $A$, $M_s$ and the period held fixed, the formula puts the cone between $t=1.24$ and $1.50$ nm.

## How good is second order?

The full nonlinear energy $E$ was minimized numerically in three dimensions:

| Quantity | Formula | Full |
|---|---:|---:|
| cone angle (deg) | 28.95 | 27.63 |
| depth ($\mathrm{\mu J/m^2}$) | 6.60 | 4.84 |
| rms surface ripple (deg) | 6.12 | 5.27 |

At a mean angle of $30^\circ$, the $C$ extracted from the full energy is 8.2% below the formula. When all anisotropies are multiplied by 0.10 and 0.05, the deficit falls to 0.68% and 0.33%. This linear decrease is the mark of a third-order energy. For a film 8 nm thick with weak, purely lateral fluctuations, the numerical and predicted $C$ agree to about one part in $10^5$, which tests the factor $\tanh qt$.

The sign of the deficit can be derived. The third-order energy is the neglected quadratic term evaluated with the first-order response:

$$E_3=\cos2\theta\left\langle k\,\delta(0)^2-K_d\int_0^t\delta^2dz\right\rangle .$$

Split $\delta$ into twist and ripple. Both are largest in magnitude at the interface, so for each part the $\bar k$ and $K_d$ terms together are at least $\kappa_0\langle\delta(0)^2\rangle>0$. The cross term $2\delta_{\rm tw}(0)\langle\kappa\delta_{\rm lat}(0)\rangle$ is a product of two negative factors and is positive. Finally, $\langle\kappa\delta_{\rm lat}^2\rangle=0$, because shifting this pattern by half a period along both axes reverses $\kappa$. Thus $E_3>0$ for $\theta<45^\circ$, and the effective $C$ is reduced there.

The depth suffers more than the angle because it is a small difference of larger terms. A change $\Delta C$ at fixed angle changes it by $\sin^2\theta\cos^2\theta\,\Delta C$. At $30^\circ$ this is $0.1875\times0.082\times0.120\approx0.0018\ \mathrm{mJ/m^2}$, which accounts for the loss of 27% relative to the formula.

## Long waves and random interfaces

The factor $1/q^2$ makes long waves dangerous. Let $\kappa$ be random with correlation $\sigma^2e^{-r^2/2\xi^2}$. Its spectrum is $2\pi\sigma^2\xi^2e^{-q^2\xi^2/2}$, and in the thin limit

$$C_{\rm lat}=\int\frac{d^2q}{(2\pi)^2}\frac{2\pi\sigma^2\xi^2e^{-q^2\xi^2/2}}{Atq^2}
=\frac{\sigma^2\xi^2}{At}\int_{q_{\min}}^\infty\frac{dq}{q}e^{-q^2\xi^2/2}.$$

Halving a small $q_{\min}$, by doubling the side of the box, adds $\sigma^2\xi^2\ln2/(At)$. For $\xi=3$ nm and the other values above, this is $0.0288\ \mathrm{mJ/m^2}$. Direct mode sums give 0.1176 for a 200 nm box and 0.1464 for a 400 nm box, in agreement.

These sums check the logarithm in the formula; they do not predict $C$ for a real film. Once $Atq^2$ is no longer large compared with the net anisotropy $\kappa_0$ and the nonlocal dipolar energy, that energy and the terms of second order in $\delta$ from the anisotropies must be kept. For the longest wave in the 200 nm box, $Atq^2$ is only $0.019\ \mathrm{mJ/m^2}$, already below $\kappa_0=0.064\ \mathrm{mJ/m^2}$, so the second-order formula fails for that wave. In the opposite limit of very wide patches, exchange is negligible except at their borders. Each patch then minimizes $[k(\mathbf r)-K_dt]\sin^2\theta$ and, apart from the twist, chooses the normal or the plane. A mixture of such patches is not a cone. The lateral part of $K_2$ thus requires fluctuations short enough for exchange to hold the magnetization nearly uniform.

## Nonlocal dipolar fields

For a ripple uniform through the thickness, in-plane magnetic charges cost $K_dtf|m_{\parallel}|^2$, where $m_\parallel$ is the component along $\mathbf q$ and

$$f=\frac{q}{2t}\int_0^t\!\!\int_0^te^{-q|z-z'|}dz\,dz'=1-\frac{1-e^{-qt}}{qt}.$$

The demagnetizing factors add to one, so the cost of the normal component is lowered by the same fraction. For waves along the tilt direction, $\delta m_\parallel=\cos\theta\,\delta$ and $\delta m_z=-\sin\theta\,\delta$, so $S_q$ gains $K_dtf\cos2\theta$. For waves across it, $\delta m_\parallel=0$ and the gain is $-K_dtf\sin^2\theta$.

Here $K_dtf$ is 15% of $S_q$, but with the tilt along one pattern axis the two directions partly cancel: $C_{\rm lat}$ at the cone becomes 0.0744 instead of 0.0756. The formula's cone angle nevertheless rises slightly, to $29.6^\circ$. Both stiffnesses fall as $\theta$ grows, so $C_{\rm lat}$ now increases with angle and favours a wider cone. This correction is of the same order as the neglected $E_3$, so $29.6^\circ$ shows a shift of about half a degree and is not a better estimate than the full local value of $27.6^\circ$. The nonlocal energy also makes the uniform states of an unbounded film only locally stable: at zero field, up and down domains with a period of a few micrometres have slightly lower energy, with or without the fluctuation. The cone describes the magnetization within one domain or in a small element.

## Beside real devices

The parameters lie in the rough regime of CoFeB on MgO, where the interface anisotropy is of order $1\ \mathrm{mJ/m^2}$ and the preferred direction changes at a thickness somewhat above 1 nm. The fluctuation, 24% of the mean, and its single period are assumptions; a real interface has a spectrum of lengths. The film is also only some nine atomic layers thick. Treating nine layers discretely lowers $C_{\rm tw}$ from 0.0444 to $0.0373\ \mathrm{mJ/m^2}$, or 16%.

Patterning matters more. A disc 100 nm across has an average demagnetizing factor $N_z=0.957$ along the normal and $(1-N_z)/2=0.022$ along each in-plane direction, instead of 1 and 0. The difference of the two factors multiplies $K_dt$, so $\kappa_0=\bar k-K_dt\,[N_z-(1-N_z)/2]$ rises from 0.064 to $0.140\ \mathrm{mJ/m^2}$. That exceeds the extended-film $C=0.120$, so at this thickness the second-order formula predicts that the disc loses its cone. The margin of $0.02\ \mathrm{mJ/m^2}$ is small. The nonuniform demagnetizing field near the rim and the nonzero mean of the pattern over the disc, both left out here, are of comparable size. A magnetic layer thicker by roughly 0.1 nm would restore the original $\kappa_0$, if $\bar k$ and $M_s$ stayed the same.

At 300 K, take a classical estimate with exchange alone, for a 100 nm box and a 0.287 nm lattice, and count only the spin waves that are uniform through the thickness. They give a thermal variance of $v=0.10\ \mathrm{rad^2}$ for each transverse angle. To leading order they multiply a uniaxial anisotropy by $1-3v$, a reduction of about 31%. The classical count is too high, because the shortest spin waves have energies far above $k_BT$ and are frozen out; with Bose statistics the variance, including waves that vary through the thickness, is about $0.08\ \mathrm{rad^2}$. The parameters must be read as room-temperature values that already include the average over short waves. Waves longer than the pattern period, about $0.03\ \mathrm{rad^2}$ in this exchange-only estimate, are not fully absorbed in this way: they smear $e(\theta)$ itself and multiply its fourth-order harmonic by $1-10v$ to leading order. Over an area of 100 nm by 100 nm, the cone lies $16\,k_BT$ below the normal by the formula and $12\,k_BT$ by the full minimization. This is a preference for the cone over the normal, not the barrier for reversal through the plane. It is an energy without the smearing by long waves, which makes the cone shallower, so these depths overstate the preference seen by the mean magnetization at 300 K. The remaining values are in the numerical output.

## Computed results

```
film thickness t = 1.30 nm; exchange stiffness A = 15.0 pJ/m
magnetization Ms = 1.20 MA/m; Kd = 0.9048 MJ/m^3
mean interface anisotropy kbar = 1.240 mJ/m^2
rms fluctuation sigma = 0.300 mJ/m^2; period = 25.0 nm
wave number q = 0.2513 1/nm; q t = 0.3267
demagnetizing term Kd t = 1.1762 mJ/m^2
net first-order anisotropy kappa0 = 0.0638 mJ/m^2
exchange cost A q tanh(qt) = 1.1897 mJ/m^2
C from lateral fluctuations = 0.0756 mJ/m^2
C_lat in thin limit = 0.0731 mJ/m^2
C from vertical twist = 0.0444 mJ/m^2
total C = 0.1201 mJ/m^2; K2 = C/t = 92.4 kJ/m^3
lateral part of K2 = 58.2 kJ/m^3
coefficient of sin^2, kappa0-C = -0.0563 mJ/m^2
cos(2 theta_c) = 0.5313
cone angle, formula = 28.95 deg
cone angle, full minimization = 27.63 deg
mean-vector angle, full = 27.63 deg
cone depth below normal, formula = 6.60 uJ/m^2
cone depth below normal, full = 4.84 uJ/m^2
rms surface ripple, formula = 6.12 deg
rms surface ripple, full = 5.27 deg
C deviation at 30 deg, anisotropy x 0.05 = -0.33 %
C deviation at 30 deg, anisotropy x 0.10 = -0.68 %
C deviation at 30 deg, anisotropy x 1.00 = -8.20 %
thick film 8.0 nm: C numeric/formula = 0.99999
normal-state curvature, fluctuating = -0.0441 mJ/m^2
normal-state curvature, smooth = 0.0206 mJ/m^2
in-plane-state curvature, fluctuating = -0.1948 mJ/m^2
uniform tilt at theta_c, curvature = 0.0018 mJ/m^2
relaxed cone, lowest curvature = 0.0670 mJ/m^2
cone thickness window = 1.236 to 1.500 nm
random film, correlation length = 3.0 nm
random C_lat, 200 nm box = 0.1176 mJ/m^2
random C_lat, 400 nm box = 0.1464 mJ/m^2
predicted growth per doubling = 0.0288 mJ/m^2
nonlocal dipolar scale / exchange cost = 0.1453
C_lat with dipoles at cone = 0.0744 mJ/m^2
cone angle with dipoles = 29.57 deg
twist C with 9 atomic layers = 0.0373 mJ/m^2
temperature = 300 K
thermal variance per transverse angle = 0.1041 rad^2
cone depth, 100 nm x 100 nm, formula = 15.9 kT
cone depth, 100 nm x 100 nm, full = 11.7 kT
disc diameter = 100 nm; demagnetizing factor N_z = 0.9567
kappa0 after patterning the disc = 0.1401 mJ/m^2
```
